**Molecular virial theorem and Morse curves for H2**

The program examines $T=-E-R\,dE/dR$ and $V=2E+R\,dE/dR$, where $E$ is the clamped-nuclei energy with nuclear repulsion, $T$ the mean electronic kinetic energy, $V$ the mean Coulomb energy and $R$ the internuclear distance. For H2+ in a spheroidal basis it asserts the kinetic formula, the equality of the energy slope and the mean $R$-derivative of the Coulomb terms at fixed wavefunction, and the integrated form of the theorem. For H2 in the 6-31G basis it asserts that the virial residual vanishes when the length scale of the basis is optimized, and that it does not vanish for the standard exponents. A Morse curve is then fitted to full CI/cc-pVTZ energies, and its kinetic and potential parts are compared with direct mean values. At the 16 fitted points, the largest deviation of the Morse curve from the CI values is 0.0045 hartree for the energy and 0.021 hartree for the kinetic energy. It also shows the minimum of $T$ and the maximum of $V$ outside equilibrium, in both the Morse and the CI curves. At $R=0$ the Morse kinetic energy is negative, which marks the short-range failure of the model.

## Program and output

```python
"""
Molecular virial theorem for a diatomic molecule with clamped nuclei:
    T = -E - R dE/dR,    V = 2E + R dE/dR
E: total energy with nuclear repulsion, T: mean electronic kinetic energy,
V: mean of all Coulomb terms, R: internuclear distance (Hartree atomic units).
The theorem is tested on H2+ (converged spheroidal basis) and on H2 (full CI).
A Morse curve E = Einf + D(x^2 - 2x), x = exp(-a(R - Re)), is fitted to H2,
and the T and V drawn from it are compared with direct expectation values.
"""
import numpy as np
from numpy.polynomial import laguerre as lag, legendre as leg
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, curve_fit, minimize_scalar
from pyscf import ao2mo, gto

# ---------- H2+ in prolate spheroidal coordinates xi, eta ----------
N_XI, N_ETA = 14, 8
LAG = np.eye(N_XI)
LEG = np.eye(2 * N_ETA)[:, ::2]          # even Legendre polynomials: gerade


def h2plus(R):
    """Total energy, kinetic energy and coefficients of the ground state."""
    alpha, half = 0.75 * R, R / 2
    x, wx = lag.laggauss(30)
    eta, we = leg.leggauss(30)
    xi = 1 + x / (2 * alpha)
    f = lag.lagval(x, LAG)
    df = 2 * alpha * (lag.lagval(x, lag.lagder(LAG)) - f / 2)
    g = leg.legval(eta, LEG)
    dg = leg.legval(eta, leg.legder(LEG))

    def ix(weight, a):
        return (a * weight * wx) @ a.T / (2 * alpha)

    def ie(weight, a):
        return (a * weight * we) @ a.T

    overlap = half**3 * (np.kron(ix(xi**2, f), ie(1, g))
                         - np.kron(ix(1, f), ie(eta**2, g)))
    kinetic = 0.5 * half * (np.kron(ix(xi**2 - 1, df), ie(1, g))
                            + np.kron(ix(1, f), ie(1 - eta**2, dg)))
    attraction = -half**2 * np.kron(ix(2 * xi, f), ie(1, g))
    e, c = eigh(kinetic + attraction, overlap, subset_by_index=[0, 0])
    c = c[:, 0]
    return e[0] + 1 / R, c @ kinetic @ c, c


def frozen_state_slope(R, c):
    """Mean of dV/dR at fixed wavefunction, by direct quadrature."""
    alpha = 0.75 * R
    node, weight = leg.leggauss(200)
    u_max = np.sqrt(40 / (2 * alpha))
    u, wu = u_max * (node + 1) / 2, u_max * weight / 2
    xi, wxi = 1 + u**2, 2 * u * wu       # finer mesh near the nuclei
    x = 2 * alpha * (xi - 1)
    psi = (lag.lagval(x, LAG) * np.exp(-x / 2)).T @ c.reshape(N_XI, N_ETA)
    psi = psi @ leg.legval(node, LEG)
    p, q = xi[:, None], node[None, :]
    kernel = (p * q + 1) * (p - q) / (p + q)**2
    return R / 2 * (wxi @ (psi**2 * kernel) @ weight) - 1 / R**2


def slope(energy, R, h):
    return (energy(R + h) - energy(R - h)) / (2 * h)


print("H2+ : R/bohr, E, T direct, T virial (hartree), dE/dR, frozen slope (au)")
for R in (1.0, 2.0, 4.0):
    E, T, c = h2plus(R)
    dE = slope(lambda r: h2plus(r)[0], R, 0.001)
    frozen = frozen_state_slope(R, c)
    print(f"  {R:.1f} {E:.6f} {T:.6f} {-E - R*dE:.6f} {dE:.5f} {frozen:.5f}")
    assert abs(T + E + R * dE) < 1e-5
    assert abs(frozen - dE) < 1e-3       # quadrature of a 1/r^2 singularity

# Integrated form on a finite interval, Delta taken from H + H+ (E = -1/2)
node, weight = leg.leggauss(12)
r1, r2 = 2.0, 6.0
radii = (r1 + r2) / 2 + (r2 - r1) / 2 * node
area = (r2 - r1) / 2 * sum(w * (h2plus(r)[1] - 0.5)
                           for r, w in zip(radii, weight))
balance = r1 * (h2plus(r1)[0] + 0.5) - r2 * (h2plus(r2)[0] + 0.5)
print(f"H2+ integral of Delta T, R = {r1:.0f} to {r2:.0f}: {area:.6f} hartree bohr")
print(f"H2+ same from end-point energies: {balance:.6f} hartree bohr")
assert abs(area - balance) < 1e-5


# ---------- two-electron full CI in a Gaussian basis ----------
def two_electron_ci(mol):
    """Total energy and mean kinetic energy of the lowest singlet."""
    s, vec = eigh(mol.intor("int1e_ovlp"))
    X = vec / np.sqrt(s)
    n = len(s)
    t = X.T @ mol.intor("int1e_kin") @ X
    v = X.T @ mol.intor("int1e_nuc") @ X
    eri = ao2mo.incore.full(mol.intor("int2e", aosym="s8"), X)
    eri = ao2mo.restore(1, eri, n)
    one = np.eye(n)
    kinetic = np.kron(t, one) + np.kron(one, t)
    total = kinetic + np.kron(v, one) + np.kron(one, v)
    total += eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    p, q = np.triu_indices(n)
    norm = np.where(p == q, 0.5, np.sqrt(0.5))

    def singlet(m):
        rows = m[p * n + q]
        return 2 * np.outer(norm, norm) * (rows[:, p * n + q]
                                           + rows[:, q * n + p])

    e, c = eigh(singlet(total), subset_by_index=[0, 0])
    c = c[:, 0]
    return e[0] + mol.energy_nuc(), c @ singlet(kinetic) @ c


def h2(R, basis="cc-pvtz"):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R)]], unit="Bohr",
                basis=basis, verbose=0)
    return two_electron_ci(mol)


# Small basis: the theorem needs an optimized length scale
SMALL = gto.basis.load("6-31g", "H")


def scaled_basis(scale):
    return {"H": [[sh[0]] + [[p[0] * scale**2] + list(p[1:]) for p in sh[1:]]
                  for sh in SMALL]}


def h2_best_scale(R):
    best = minimize_scalar(lambda s: h2(R, scaled_basis(s))[0],
                           bounds=(0.7, 1.4), method="bounded",
                           options={"xatol": 1e-8}).x
    return h2(R, scaled_basis(best)) + (best,)


R = 2.0
E, T, best = h2_best_scale(R)
res_scaled = T + E + R * slope(lambda r: h2_best_scale(r)[0], R, 0.002)
E0, T0 = h2(R, scaled_basis(1.0))
res_plain = T0 + E0 + R * slope(lambda r: h2(r, scaled_basis(1.0))[0], R, 0.002)
print(f"H2 full CI/6-31G, R = {R:.1f} bohr: best scale factor {best:.5f}")
print(f"  T + E + R dE/dR, standard exponents: {res_plain:.6f} hartree")
print(f"  T + E + R dE/dR, optimized scale: {res_scaled:.1e} hartree")
assert abs(res_scaled) < 2e-5
assert abs(res_plain) > 1e-4

# ---------- H2 curve and Morse fit ----------
atom = gto.M(atom="H", spin=1, basis="cc-pvtz", verbose=0)
E_H = eigh(atom.intor("int1e_kin") + atom.intor("int1e_nuc"),
           atom.intor("int1e_ovlp"), eigvals_only=True)[0]
E_inf = 2 * E_H
grid = np.round(np.linspace(0.4, 5.0, 24), 10)
E_ci, T_ci = np.array([h2(r) for r in grid]).T
V_ci = E_ci - T_ci
window = (grid > 0.99) & (grid < 4.01)


def morse(R, D, a, Re):
    x = np.exp(-a * (R - Re))
    return E_inf + D * (x**2 - 2 * x)


(D, a, Re), _ = curve_fit(morse, grid[window], E_ci[window], p0=(0.17, 1.0, 1.4))


def X_of(R):
    return np.exp(-a * (R - Re))


def morse_T(R):
    x = X_of(R)
    return -E_inf - D * (x**2 - 2 * x) - 2 * a * D * R * x * (1 - x)


def morse_V(R):
    x = X_of(R)
    return 2 * E_inf + 2 * D * (x**2 - 2 * x) + 2 * a * D * R * x * (1 - x)


E_m = morse(grid, D, a, Re)
dE_m = morse(grid + 1e-20j, D, a, Re).imag / 1e-20     # complex-step slope
assert np.allclose(morse_T(grid), -E_m - grid * dE_m, atol=1e-11)
assert np.allclose(morse_V(grid), 2 * E_m + grid * dE_m, atol=1e-11)

hartree_eV = constants.physical_constants["Hartree energy in eV"][0]
bohr_A = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"Full CI/cc-pVTZ: E_inf = 2 E(H) = {E_inf:.5f} hartree")
print(f"Morse fit, {window.sum()} points, R = {grid[window][0]:.1f} to "
      f"{grid[window][-1]:.1f} bohr")
print(f"  D = {D:.5f} hartree = {D*hartree_eV:.3f} eV")
print(f"  a = {a:.5f} 1/bohr")
print(f"  Re = {Re:.4f} bohr = {Re*bohr_A:.4f} angstrom")
print(f"At Re, Morse: E = {morse(Re, D, a, Re):.5f}, T = {morse_T(Re):.5f}, "
      f"V = {morse_V(Re):.5f} hartree")
dT_e, dV_e = morse_T(Re) + E_inf, morse_V(Re) - 2 * E_inf
print(f"  Delta T = {dT_e:.5f} hartree = {dT_e*hartree_eV:.3f} eV")
print(f"  Delta V = {dV_e:.5f} hartree = {dV_e*hartree_eV:.3f} eV")

R = 2.0
print(f"Morse at R = {R:.1f} bohr: x = {X_of(R):.5f}, dE/dR = "
      f"{2*a*D*X_of(R)*(1-X_of(R)):.5f} hartree/bohr")
print("H2 energies in hartree, R in bohr; CI = direct mean value,")
print("vir = virial theorem applied to the CI energies, M = Morse fit")
print("  R    E_CI     E_M      T_CI    T_vir   T_M     V_CI     V_M")
for R in (1.0, 1.4, 2.0, 3.0, 4.0):
    k = int(np.argmin(abs(grid - R)))
    T_vir = -E_ci[k] - R * slope(lambda r: h2(r)[0], R, 0.005)
    print(f"  {R:.1f} {E_ci[k]:.5f} {E_m[k]:.5f} {T_ci[k]:.5f} {T_vir:.5f} "
          f"{morse_T(R):.5f} {V_ci[k]:.5f} {morse_V(R):.5f}")
    assert abs(T_vir - T_ci[k]) < 0.02   # finite basis, scale not optimized

err_E = abs(E_m - E_ci)[window]
err_T = abs(morse_T(grid) - T_ci)[window]
print(f"Largest Morse error at fitted points: E {err_E.max():.5f} hartree "
      f"at R = {grid[window][err_E.argmax()]:.1f} bohr")
print(f"  T {err_T.max():.5f} hartree at R = "
      f"{grid[window][err_T.argmax()]:.1f} bohr")
print(f"  rms error of E: {np.sqrt(np.mean(err_E**2)):.5f} hartree")
assert err_E.max() < 0.015 and err_T.max() < 0.1
assert err_T.max() > 2 * err_E.max()

# ---------- sign changes and extrema ----------


def extremum_condition(R, m):
    """Zero at an extremum of T (m = 2) or of V (m = 3) on the Morse curve."""
    return m * (1 - X_of(R)) - a * R * (1 - 2 * X_of(R))


R_Tmin = brentq(extremum_condition, Re, 6.0, args=(2,))
R_Vmax = brentq(extremum_condition, Re, 6.0, args=(3,))
R_Tfalse = brentq(extremum_condition, 0.2, Re, args=(2,))
R_Vmin = brentq(extremum_condition, 0.2, Re, args=(3,))
R_T0 = brentq(lambda r: 2 - X_of(r) - 2 * a * r * (1 - X_of(r)), Re, 6.0)
R_V0 = brentq(lambda r: 2 - X_of(r) - a * r * (1 - X_of(r)), Re, 6.0)
assert abs(morse_T(R_T0) + E_inf) < 1e-9
assert abs(morse_V(R_V0) - 2 * E_inf) < 1e-9
outer, inner = np.linspace(Re, 6.0, 20001), np.linspace(0.2, Re, 20001)
assert abs(outer[morse_T(outer).argmin()] - R_Tmin) < 1e-3
assert abs(outer[morse_V(outer).argmax()] - R_Vmax) < 1e-3
assert abs(inner[morse_T(inner).argmax()] - R_Tfalse) < 1e-3
assert abs(inner[morse_V(inner).argmin()] - R_Vmin) < 1e-3

T_line, V_line = CubicSpline(grid, T_ci), CubicSpline(grid, V_ci)
far, near = np.linspace(1.4, 5.0, 3601), np.linspace(0.4, 1.4, 1001)
R_Tmin_ci = far[T_line(far).argmin()]
R_Vmax_ci = far[V_line(far).argmax()]
R_Vmin_ci = near[V_line(near).argmin()]
R_T0_ci = brentq(lambda r: T_line(r) + E_inf, 1.4, R_Tmin_ci)
R_V0_ci = brentq(lambda r: V_line(r) - 2 * E_inf, 1.4, R_Vmax_ci)
print("Features of H2: R in bohr (Morse, direct CI), Delta in hartree")
print(f"  Delta T = 0 at R: {R_T0:.3f}, {R_T0_ci:.3f}")
print(f"  Delta V = 0 at R: {R_V0:.3f}, {R_V0_ci:.3f}")
print(f"  minimum of T at R: {R_Tmin:.3f}, {R_Tmin_ci:.3f}; Delta T: "
      f"{morse_T(R_Tmin)+E_inf:.4f}, {T_line(R_Tmin_ci)+E_inf:.4f}")
print(f"  maximum of V at R: {R_Vmax:.3f}, {R_Vmax_ci:.3f}; Delta V: "
      f"{morse_V(R_Vmax)-2*E_inf:.4f}, {V_line(R_Vmax_ci)-2*E_inf:.4f}")
print(f"  inner minimum of V at R: {R_Vmin:.3f}, {R_Vmin_ci:.3f}")
assert T_line(R_Tmin_ci) < -E_inf - 0.02
assert V_line(R_Vmax_ci) > 2 * E_inf + 0.02
assert abs(R_Tmin - R_Tmin_ci) < 0.5 and abs(R_Vmax - R_Vmax_ci) < 0.5
assert 0.4 < R_Vmin_ci < Re

# Integrated form for H2, with the directly computed kinetic energy
i1, i2 = int(np.argmin(abs(grid - 1.4))), len(grid) - 1
area = T_line.integrate(grid[i1], grid[i2]) + E_inf * (grid[i2] - grid[i1])
balance = grid[i1] * (E_ci[i1] - E_inf) - grid[i2] * (E_ci[i2] - E_inf)
print(f"H2 integral of Delta T, R = {grid[i1]:.1f} to {grid[i2]:.1f}: "
      f"{area:.4f} hartree bohr")
print(f"H2 same from end-point energies: {balance:.4f} hartree bohr")
assert abs(area - balance) < 0.03        # basis residual times interval length

# ---------- short-range failure of the Morse curve ----------
E_He, T_He = two_electron_ci(gto.M(atom="He", basis="cc-pvtz", verbose=0))
print(f"False maximum of Morse T at R = {R_Tfalse:.3f} bohr: "
      f"{morse_T(R_Tfalse):.4f} hartree")
print(f"  direct CI value of T there: {T_line(R_Tfalse):.4f} hartree")
print(f"Morse T at R = 0: {morse_T(0.0):.4f} hartree")
print(f"Helium, full CI/cc-pVTZ: E = {E_He:.4f}, T = {T_He:.4f} hartree")
assert morse_T(0.0) < 0 < T_He
assert np.all(np.diff(T_ci[grid < 1.5]) < 0)   # true T rises steadily inward

print("tests ok")
```

Output:

```
H2+ : R/bohr, E, T direct, T virial (hartree), dE/dR, frozen slope (au)
  1.0 -0.451786 0.972748 0.972749 -0.52096 -0.52088
  2.0 -0.602634 0.602058 0.602058 0.00029 0.00037
  4.0 -0.546085 0.438115 0.438115 0.02699 0.02711
H2+ integral of Delta T, R = 2 to 6: -0.133454 hartree bohr
H2+ same from end-point energies: -0.133454 hartree bohr
H2 full CI/6-31G, R = 2.0 bohr: best scale factor 0.85454
  T + E + R dE/dR, standard exponents: 0.016532 hartree
  T + E + R dE/dR, optimized scale: -2.8e-07 hartree
Full CI/cc-pVTZ: E_inf = 2 E(H) = -0.99962 hartree
Morse fit, 16 points, R = 1.0 to 4.0 bohr
  D = 0.17506 hartree = 4.764 eV
  a = 1.09652 1/bohr
  Re = 1.4051 bohr = 0.7435 angstrom
At Re, Morse: E = -1.17468, T = 1.17468, V = -2.34936 hartree
  Delta T = 0.17506 hartree = 4.764 eV
  Delta V = -0.35012 hartree = -9.527 eV
Morse at R = 2.0 bohr: x = 0.52082, dE/dR = 0.09581 hartree/bohr
H2 energies in hartree, R in bohr; CI = direct mean value,
vir = virial theorem applied to the CI energies, M = Morse fit
  R    E_CI     E_M      T_CI    T_vir   T_M     V_CI     V_M
  1.0 -1.12144 -1.11994 1.43745 1.44902 1.45467 -2.55889 -2.57460
  1.4 -1.17233 -1.17467 1.17141 1.17409 1.17769 -2.34375 -2.35236
  2.0 -1.13617 -1.13448 0.95989 0.95855 0.94286 -2.09606 -2.07734
  3.0 -1.05526 -1.05523 0.87440 0.86904 0.88972 -1.92966 -1.94495
  4.0 -1.01485 -1.01937 0.93045 0.92653 0.93532 -1.94530 -1.95470
Largest Morse error at fitted points: E 0.00452 hartree at R = 4.0 bohr
  T 0.02102 hartree at R = 1.2 bohr
  rms error of E: 0.00246 hartree
Features of H2: R in bohr (Morse, direct CI), Delta in hartree
  Delta T = 0 at R: 1.787, 1.842
  Delta V = 0 at R: 2.337, 2.387
  minimum of T at R: 2.692, 2.885; Delta T: -0.1156, -0.1263
  maximum of V at R: 3.237, 3.278; Delta V: 0.0567, 0.0754
  inner minimum of V at R: 0.854, 0.700
H2 integral of Delta T, R = 1.4 to 5.0: -0.2145 hartree bohr
H2 same from end-point energies: -0.2255 hartree bohr
False maximum of Morse T at R = 0.655 bohr: 1.6200 hartree
  direct CI value of T there: 1.7976 hartree
Morse T at R = 0: -1.1803 hartree
Helium, full CI/cc-pVTZ: E = -2.9002, T = 2.9006 hartree
tests ok
```
